## Pseudomomentum balance, the dynamic Eshelby tensor, and the force of a reflected wave on an aluminium–tungsten interface

### 1. Premises and conventions

A material point is labelled by its reference position $X$ with Cartesian components $X_J$. Its position at time $t$ is $y_i=\chi_i(X,t)$, referred to the same Cartesian axes. The velocity and the deformation gradient are

$$v_i=\partial_t\chi_i,\qquad F_{iJ}=\partial_J\chi_i, \tag{1}$$

where $\partial_t$ is taken at fixed $X$ and $\partial_J=\partial/\partial X_J$ at fixed $t$. Repeated indices are summed. The transpose product is $(F^{T}P)_{JK}=F_{iJ}P_{iK}$, and $\mathrm{Div}$ acts on the second index of a two-index field.

The premises are as follows.

- There are no body forces and no dissipation.
- The Lagrangian density per unit reference volume is
$$L(v,F,X)=\tfrac12\rho_0(X)\,v_iv_i-W(F,X), \tag{2}$$
with a reference density $\rho_0$ that does not depend on time and a stored energy density $W$.
- The functions $\chi$, $\rho_0$ and $W$ are smooth. A sharp interface is treated as the limit of a thin smooth layer.

The first Piola–Kirchhoff stress is $P_{iK}=\partial W/\partial F_{iK}$. The derivatives of $L$ are therefore $\partial L/\partial v_i=\rho_0v_i$ and $\partial L/\partial F_{iK}=-P_{iK}$. The derivative of $L$ with respect to position at fixed $v$ and $F$ is denoted

$$f_J=\left.\frac{\partial L}{\partial X_J}\right|_{v,F}=\tfrac12 v_iv_i\,\partial_J\rho_0-\left.\frac{\partial W}{\partial X_J}\right|_{F}. \tag{3}$$

It is called the inhomogeneity force density. It vanishes where neither $\rho_0$ nor $W$ depends explicitly on $X$.

### 2. Variation of the Lagrangian and the equation of motion

Let the motion change by a small field $\delta\chi_i(X,t)$ while $X$ and $t$ are held fixed. Then $\delta v_i=\partial_t\delta\chi_i$ and $\delta F_{iK}=\partial_K\delta\chi_i$. To first order,

$$\delta L=\rho_0v_i\,\partial_t\delta\chi_i-P_{iK}\,\partial_K\delta\chi_i .$$

The product rule moves the derivatives off $\delta\chi_i$:

$$\delta L=\partial_t(\rho_0v_i\,\delta\chi_i)-\partial_K(P_{iK}\,\delta\chi_i)-m_i\,\delta\chi_i,\qquad m_i=\rho_0\,\partial_tv_i-\partial_KP_{iK}. \tag{4}$$

Hamilton's principle requires the integral of $\delta L$ over the body and over a time interval to vanish for every $\delta\chi$ that is zero on the boundary and at the end times. The two total derivatives in (4) then integrate to zero. Since $\delta\chi$ is arbitrary in the interior, $m_i=0$, or

$$\rho_0\,\partial_tv_i=\partial_KP_{iK}. \tag{5}$$

This is the balance of linear momentum in the reference configuration.

### 3. Material translation and the pseudomomentum balance

Now let the field pattern be shifted through the material by a small constant distance $\varepsilon$ along axis $J$, so that $\chi_i(X,t)$ is replaced by $\chi_i(X-\varepsilon e_J,t)$. To first order,

$$\delta\chi_i=-\varepsilon\,\partial_J\chi_i=-\varepsilon F_{iJ}. \tag{6}$$

The resulting change of $L$ can be written in two ways.

**First form.** The shift changes $v$ and $F$ by $-\varepsilon\,\partial_Jv$ and $-\varepsilon\,\partial_JF$, but leaves the explicit argument $X$ of $L$ unchanged. The total derivative $\partial_JL$ contains the changes through $v$ and $F$ and, in addition, the explicit part $f_J$. Hence

$$\delta L=-\varepsilon\,(\partial_JL-f_J). \tag{7}$$

**Second form.** Insertion of (6) into (4) gives

$$\delta L=-\varepsilon\left[\partial_t(\rho_0v_iF_{iJ})-\partial_K(F_{iJ}P_{iK})-F_{iJ}m_i\right]. \tag{8}$$

Define the pseudomomentum density and the dynamic Eshelby tensor by

$$p=-\rho_0F^{T}v,\qquad b=-(L\,I+F^{T}P). \tag{9}$$

In components, $p_J=-\rho_0F_{iJ}v_i$ and $b_{JK}=-L\,\delta_{JK}-F_{iJ}P_{iK}$. Equating (7) and (8) and dividing by $-\varepsilon$ yields

$$\partial_JL-f_J=-\partial_tp_J-\partial_K(F_{iJ}P_{iK})-F_{iJ}m_i .$$

With $\partial_JL=\partial_K(L\,\delta_{JK})$, the terms rearrange to

$$\partial_tp_J-\partial_Kb_{JK}-f_J=-F_{iJ}\,m_i. \tag{10}$$

Equation (10) is an identity for any smooth motion, because (5) has not yet been used. For a motion that obeys (5), $m_i=0$ and

$$\boxed{\;\partial_tp-\mathrm{Div}\,b=f\;} \tag{11}$$

This is Noether's theorem for material translations. Where $\det F\neq0$, the matrix $F^{T}$ is invertible, and (10) shows that (11) in turn implies (5). The pseudomomentum balance is then the equation of motion projected onto the material axes.

Integration of (11) over a fixed reference region $V$ with outward unit normal $N$ gives

$$\frac{d}{dt}\int_Vp\,dV=\oint_{\partial V}bN\,dA+\int_Vf\,dV. \tag{12}$$

In a homogeneous region $f=0$, and the total pseudomomentum changes through the surface term. For a body at rest, $L=-W$ and $b=W I-F^{T}P$, which is the static Eshelby tensor.

### 4. The balance in terms of displacement

Write $\chi_i=X_i+u_i$ and $H=F-I$, so that $H_{iJ}=\partial_Ju_i$. The quantities in (9) separate into

$$p=-\rho_0v+p^{u},\quad p^{u}=-\rho_0H^{T}v,\qquad b=-P+b^{u},\quad b^{u}=-(L\,I+H^{T}P). \tag{13}$$

Substitution into the left side of (11) gives

$$\partial_tp-\mathrm{Div}\,b=\partial_tp^{u}-\mathrm{Div}\,b^{u}-(\rho_0\,\partial_tv-\mathrm{Div}\,P).$$

The last bracket vanishes by (5). Therefore

$$\partial_tp^{u}-\mathrm{Div}\,b^{u}=f. \tag{14}$$

The quantities $p^{u}$ and $b^{u}$ thus obey the same balance with the same source.

### 5. Pseudomomentum of a linear travelling wave

Consider a homogeneous medium with the quadratic stored energy

$$W=\tfrac12C_{iJkL}H_{iJ}H_{kL},\qquad C_{iJkL}=C_{kLiJ}, \tag{15}$$

so that $P_{iJ}=C_{iJkL}H_{kL}$. Let a plane wave with constant polarisation vector $a$, unit propagation vector $n$ and phase velocity $c>0$ be

$$u_i=a_i\,\varphi(s),\qquad s=t-\frac{n\cdot X}{c}. \tag{16}$$

Its velocity and displacement gradient are

$$v_i=a_i\varphi',\qquad H_{iJ}=-\frac{a_in_J}{c}\,\varphi'. \tag{17}$$

The equation of motion (5) becomes $\rho_0a_i\varphi''=c^{-2}C_{iJkL}n_Jn_La_k\varphi''$. For $\varphi''$ not identically zero this requires

$$C_{iJkL}n_Jn_La_k=\rho_0c^2a_i. \tag{18}$$

No frequency enters (18), so the wave is non-dispersive. The stored energy follows from (15), (17) and (18):

$$W=\frac{\varphi'^2}{2c^2}\,a_iC_{iJkL}n_Jn_La_k=\tfrac12\rho_0|a|^2\varphi'^2 .$$

It equals the kinetic energy density. Hence $L=0$, and the total energy density is

$$w=\rho_0|a|^2\varphi'^2. \tag{19}$$

The quadratic part of the pseudomomentum is, from (13) and (17),

$$p^{u}_J=-\rho_0H_{iJ}v_i=\frac{\rho_0|a|^2\varphi'^2}{c}\,n_J=\frac{w}{c}\,n_J. \tag{20}$$

Let $\varphi$ be periodic and let angle brackets denote the average over one period at fixed $X$. Then $\langle\varphi'\rangle=0$, so the mean linear momentum density $\rho_0\langle v\rangle$ vanishes. The first term of $p$ in (13) drops out of the average, and

$$\boxed{\;\langle p\rangle=\frac{\langle w\rangle}{c}\,n\;} \tag{21}$$

The wave therefore carries a mean pseudomomentum although its mean linear momentum is zero.

The flux of $p^{u}$ along $n$ is $-n_Jb^{u}_{JK}n_K$. Since $L=0$, equations (17) and (18) give

$$-n_Jb^{u}_{JK}n_K=n_Jn_KH_{iJ}P_{iK}=\rho_0|a|^2\varphi'^2=w. \tag{22}$$

This flux is the density $w/c$ multiplied by the velocity $c$.

### 6. Configurational force on a bonded interface

Let two half-spaces be bonded at the plane $X_1=0$, and write $X$ for $X_1$. Medium 1 (aluminium) occupies $X<0$ and medium 2 (tungsten) occupies $X>0$. Both are treated as cubic crystals with a $[100]$ axis along $X$ and with the quadratic energy (15). For the longitudinal motion $u=(u(X,t),0,0)$, the single non-zero displacement gradient is $e=\partial_Xu$. Cubic symmetry then gives $P_{11}=C_{11}e$ and $P_{21}=P_{31}=0$. The lateral stresses do not vary along the interface, so they do not enter (5). The problem is one-dimensional, with

$$L=\tfrac12\rho v^2-\tfrac12Ce^2,\qquad \sigma=Ce,\qquad b=-\left[L+(1+e)\sigma\right]. \tag{23}$$

Here $\rho$ is the reference density, $C$ stands for $C_{11}$, $\sigma$ for $P_{11}$ and $b$ for $b_{11}$.

Replace the interface by a layer of thickness $\delta$ in which $\rho$ and $C$ pass smoothly from the values of medium 1 to those of medium 2. Let the fields and their time derivatives stay bounded as $\delta\to0$. Integrating $\partial_X\sigma=\rho\,\partial_tv$ and $\partial_Xv=\partial_te$ across the layer shows that $\sigma$ and $v$ change by amounts of order $\delta$. In the limit both are continuous. With the jump $[g]=g(0^+)-g(0^-)$,

$$[v]=0,\qquad[\sigma]=0. \tag{24}$$

Integration of (11) across the layer gives, in the same limit,

$$\int f\,dX=-[b]. \tag{25}$$

Now shift the profiles of $\rho$ and $C$ by a distance $S$ towards positive $X$ while the field $\chi$ is held fixed. The Lagrangian density depends on $X-S$ through these profiles, so its derivative with respect to $S$ at $S=0$ is $-f$. The configurational force per unit area is defined as the derivative of the Lagrangian per unit area with respect to $S$:

$$G=\frac{\partial}{\partial S}\int L\,dX=-\int f\,dX=[b]. \tag{26}$$

A positive $G$ points from medium 1 to medium 2. For static fields $L=-W$, and $G$ is the decrease of stored energy per unit area and unit shift at fixed $\chi$.

With $e=\sigma/C$, the Eshelby component in (23) is

$$b=-\tfrac12\rho v^2-\frac{\sigma^2}{2C}-\sigma .$$

Its jump follows from (24):

$$G=-\tfrac12[\rho]\,v^2-\tfrac12\left[\frac1C\right]\sigma^2. \tag{27}$$

The source integral gives the same result. In the layer $f=\tfrac12v^2\,\partial_X\rho-\tfrac12e^2\,\partial_XC$. With $e=\sigma/C$ and uniform $\sigma$, the second term is $\tfrac12\sigma^2\,\partial_X(1/C)$. Integration and the minus sign in (26) reproduce (27), whatever the shape of the smooth profile.

The traction jump $[\sigma]$ is zero, while $[b]$ need not be. The force $G$ is thus conjugate to a displacement of the interface through the material, and it is distinct from a traction on the interface.

### 7. Reflection and transmission

Let a wave arrive from medium 1 at normal incidence. With $c_j=\sqrt{C_j/\rho_j}$ for $j=1,2$, the displacement is

$$u=\varphi\!\left(t-\frac{X}{c_1}\right)+r\,\varphi\!\left(t+\frac{X}{c_1}\right)\;(X<0),\qquad u=\tau\,\varphi\!\left(t-\frac{X}{c_2}\right)\;(X>0). \tag{28}$$

Define the impedances $Z_j=\rho_jc_j=\sqrt{\rho_jC_j}$. At $X=0$, the velocity is $(1+r)\varphi'$ on the left and $\tau\varphi'$ on the right. The stress is $-(1-r)Z_1\varphi'$ on the left and $-\tau Z_2\varphi'$ on the right. The conditions (24) become

$$1+r=\tau,\qquad(1-r)Z_1=\tau Z_2. \tag{29}$$

Their solution is

$$r=\frac{Z_1-Z_2}{Z_1+Z_2},\qquad\tau=\frac{2Z_1}{Z_1+Z_2}. \tag{30}$$

### 8. Mean force in terms of the incident energy density

Since $\sigma$ is continuous, $[b]=[b^{u}]$. In one dimension $b^{u}=-(L+e\sigma)=-w$, with $w=\tfrac12\rho v^2+\tfrac12Ce^2$. This holds for superposed waves as well. Therefore

$$G=w(0^-)-w(0^+). \tag{31}$$

On the left side,

$$w(0^-)=\tfrac12\rho_1\varphi'^2\left[(1+r)^2+(1-r)^2\right]=\rho_1\varphi'^2(1+r^2),$$

so the interference terms cancel. On the right side, (19) gives $w(0^+)=\rho_2\tau^2\varphi'^2$. The incident wave alone has the mean energy density $\bar w=\rho_1\langle\varphi'^2\rangle$. Averaging (31) gives

$$\langle G\rangle=\bar w\left(1+r^2-\frac{\rho_2}{\rho_1}\tau^2\right). \tag{32}$$

The three terms are the pseudomomentum flux brought in by the incident wave, the recoil from the reflected wave, and the flux carried away by the transmitted wave.

Let $d=\rho_2/\rho_1$ and $g=C_2/C_1$, so that $Z_2/Z_1=\sqrt{gd}$. Substitution of (30) into (32) gives the numerator $2(1+gd)-4d$ over the denominator $(1+\sqrt{gd})^2$. Hence

$$\boxed{\;\frac{\langle G\rangle}{\bar w}=\frac{2d\left(g+1/d-2\right)}{\left(1+\sqrt{gd}\right)^2}\;} \tag{33}$$

Four consequences follow.

- For identical media, $g=d=1$ and the force vanishes.
- For matched impedances, $gd=1$ and $r=0$, and the force is $\bar w(1-d)$. It differs from zero when the densities differ, although nothing is reflected.
- For $g\to\infty$ at fixed $d$, the second medium becomes rigid and the force tends to $2\bar w$.
- The force points into medium 2 when $g+1/d>2$ and into medium 1 when $g+1/d<2$.

The two terms of (27) can also be averaged separately. With $v=\tau\varphi'$ and $\sigma=-(1-r)Z_1\varphi'$ at the interface,

$$\frac{\langle G_\rho\rangle}{\bar w}=-\tfrac12(d-1)\tau^2,\qquad\frac{\langle G_C\rangle}{\bar w}=\tfrac12\left(1-\frac1g\right)(1-r)^2. \tag{34}$$

Their sum is (33). A denser second medium gives a negative inertial part, and a stiffer one gives a positive elastic part.

### 9. Numerical illustration

The model is an aluminium film bonded to a tungsten contact, both thick enough to be represented by half-spaces. A sinusoidal longitudinal wave arrives from the aluminium along $[100]$ with strain amplitude $e_0$ = 10⁻⁴.

For fcc aluminium, the compiled room-temperature value $C_1=C_{11}$ = 106.75 GPa (listed by D. N. Blaschke) is used. The remaining parameters are assumed: a density $\rho_1$ = 2700 kg/m³ on the aluminium side, and a density $\rho_2$ = 19000 kg/m³ and a modulus $C_2$ = 500 GPa on the tungsten side. The results below are those of this model.

For a sinusoidal wave the mean square strain is $e_0^2/2$. The kinetic and stored energy densities are equal, so the incident mean energy density is

$$\bar w=\tfrac12C_1e_0^2. \tag{35}$$

Equations (21), (30) and (32)–(35) give the following values.

| Quantity | Value |
|---|---|
| Phase velocity $c_1$ | 6290 m/s |
| Phase velocity $c_2$ | 5130 m/s |
| Impedance ratio $Z_2/Z_1$ | 5.74 |
| Reflection coefficient $r$ | −0.703 |
| Transmission coefficient $\tau$ | 0.297 |
| Incident mean energy density $\bar w$ | 534 J/m³ |
| Incident mean pseudomomentum density $\bar w/c_1$ | 0.0849 kg/(m² s) |
| Inertial part $\langle G_\rho\rangle$ | −142 Pa |
| Elastic part $\langle G_C\rangle$ | 609 Pa |
| Mean configurational force $\langle G\rangle$ | 467 Pa |

The ratio $\langle G\rangle/\bar w$ is 0.875, which lies below the value 2 of a rigid second medium. The elastic part outweighs the opposing inertial part, and the mean configurational force on the interface is 467 Pa, directed from the aluminium into the tungsten side.